**Moment additions from a one-sided exponential depth response**

The program convolves a unit-area depth profile $f$ with $e^{-y/L}/L$, $y>0$, where $L$ is the decay length and $g$ the smeared profile. By direct quadrature it asserts that the mean grows by $L$, the variance by $L^2$ and the third central moment by $2L^3$, for a Gaussian, a Gaussian cut at the surface and a skewed gamma profile. It also asserts the fourth-moment rule, the raw-moment recursion, the equation $Lg'+g=f$ and the closed form for a smeared Gaussian. For $L=3$ nm the output shows gains of 3 nm, 9 nm² and 54 nm³ for all three shapes. In the Gaussian example the peak moves by 2.76 nm, while the flank at $10^{18}$ cm⁻³ moves by 6.02 nm. The gamma profile's skewness falls from 0.707 to 0.667 although its third central moment rises. The remaining output sizes the effects of the surface, response shape, drifting decay length, detection floor and background; the assumed background raises the third central moment from 54 to 264 nm³.

## Program and output

```python
"""Result under test: if a depth profile f(z) is convolved with the one-sided
response exp(-y/L)/L, y > 0, the mean grows by L, the variance by L^2 and the
third central moment by 2 L^3, whatever the shape of f.
Symbols: z depth (nm), f true profile per unit dose (1/nm), g smeared profile,
L decay length (nm), m3 and m4 third and fourth central moments.
Example: rough typical values for arsenic in silicon at a few tens of keV."""
import math
import numpy as np
from numpy.polynomial.legendre import leggauss
from numpy.polynomial.hermite import hermgauss
from numpy.polynomial.laguerre import laggauss
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erfcx

MEAN, SIGMA, L, DOSE = 26.0, 9.0, 3.0, 1.0e15   # nm, nm, nm, cm^-2
TO_CM3 = DOSE * 1.0e7                          # 1/nm -> cm^-3
FAR_LEFT = MEAN - 12 * SIGMA
FAR_RIGHT = MEAN + 12 * SIGMA + 45 * L
INNER_X, INNER_W = leggauss(160)
INNER_X, INNER_W = (INNER_X + 1) / 2, INNER_W / 2


def nodes(a, b, n=400):
    x, w = leggauss(n)
    return a + (b - a) * (x + 1) / 2, w * (b - a) / 2


def smear(profile, z, start):
    """Convolution integral by quadrature; profile is zero below start."""
    z = np.atleast_1d(z)
    upper = np.clip(z - start, 0, 45 * L)[:, None]
    y = upper * INNER_X
    values = profile(z[:, None] - y) * np.exp(-y / L) / L
    return (upper * INNER_W * values).sum(axis=1)


def moments(z, w, c):
    """Area, mean, variance, third and fourth central moments."""
    area = np.sum(w * c)
    mean = np.sum(w * c * z) / area
    central = [np.sum(w * c * (z - mean)**n) / area for n in (2, 3, 4)]
    return np.array([area, mean] + central)


def gaussian(z):
    return np.exp(-(z - MEAN)**2 / (2 * SIGMA**2)) / (SIGMA * math.sqrt(2 * math.pi))


outside = 0.5 * math.erfc(MEAN / (SIGMA * math.sqrt(2)))


def cut_gaussian(z):
    return gaussian(z) / (1 - outside)


SHAPE = 8
SCALE = MEAN / SHAPE


def gamma_profile(z):
    return z**(SHAPE - 1) * np.exp(-z / SCALE) / (math.gamma(SHAPE) * SCALE**SHAPE)


# Moments of the response itself, from its definition
def response_average(func):
    return quad(lambda y: func(y) * math.exp(-y / L) / L, 0, 45 * L,
                epsabs=1e-11, epsrel=1e-11, limit=200)[0]


for n in range(5):
    raw = response_average(lambda y: y**n)
    assert abs(raw / (math.factorial(n) * L**n) - 1) < 1e-8
for n, expected in ((2, L**2), (3, 2 * L**3), (4, 9 * L**4)):
    assert abs(response_average(lambda y: (y - L)**n) / expected - 1) < 1e-8

# Additions to the moments for three different profile shapes
results = {}
for name, profile, start in (("Gaussian", gaussian, FAR_LEFT),
                             ("cut Gaussian", cut_gaussian, 0.0),
                             ("gamma", gamma_profile, 0.0)):
    z, w = nodes(start, FAR_RIGHT)
    f, g = profile(z), smear(profile, z, start)
    before, after = moments(z, w, f), moments(z, w, g)
    gain = after - before
    assert abs(before[0] - 1) < 1e-9 and abs(gain[0]) < 1e-9
    assert abs(gain[1] - L) < 1e-7
    assert abs(gain[2] - L**2) < 1e-6
    assert abs(gain[3] - 2 * L**3) < 1e-4
    fourth = 6 * L**2 * before[2] + 9 * L**4
    assert abs(gain[4] / fourth - 1) < 1e-6
    raw_f = [np.sum(w * f * z**n) for n in range(4)]
    raw_g = [np.sum(w * g * z**n) for n in range(4)]
    for n in range(1, 4):
        assert abs(raw_g[n] / (raw_f[n] + n * L * raw_g[n - 1]) - 1) < 1e-8
    results[name] = (before, after, gain)


def skewness(m):
    return m[3] / m[2]**1.5


assert skewness(results["Gaussian"][1]) > skewness(results["Gaussian"][0]) + 0.01
assert skewness(results["gamma"][1]) < skewness(results["gamma"][0]) - 0.01

# Quadrature convergence
z, w = nodes(FAR_LEFT, FAR_RIGHT, 300)
coarse = moments(z, w, smear(gaussian, z, FAR_LEFT))
mesh_shift = abs(coarse[3] - results["Gaussian"][1][3])
assert mesh_shift < 1e-4

# Closed form and differential equation for the smeared Gaussian
z, w = nodes(FAR_LEFT, FAR_RIGHT)
g = smear(gaussian, z, FAR_LEFT)
x = z - MEAN
closed = (np.exp(-x**2 / (2 * SIGMA**2)) / (2 * L)
          * erfcx((SIGMA / L - x / SIGMA) / math.sqrt(2)))
assert np.max(np.abs(closed - g)) < 1e-10
h = 0.01
slope = (smear(gaussian, z + h, FAR_LEFT) - smear(gaussian, z - h, FAR_LEFT)) / (2 * h)
assert np.max(np.abs(g + L * slope - gaussian(z))) < 1e-7


def smeared(depth):
    return float(smear(gaussian, depth, FAR_LEFT)[0])


# Peak and deep flank
peak = minimize_scalar(lambda s: -smeared(s), bounds=(MEAN, MEAN + 2 * L),
                       method="bounded", options={"xatol": 1e-8}).x
assert abs(smeared(peak) / gaussian(peak) - 1) < 1e-6
LEVEL, FLOOR, BACKGROUND, WINDOW = 1e18, 1e17, 1e16, 200.0
true_depth = brentq(lambda s: gaussian(s) * TO_CM3 / LEVEL - 1, MEAN, 120)
seen_depth = brentq(lambda s: smeared(s) * TO_CM3 / LEVEL - 1, peak, 120)
assert 0 < peak - MEAN < L < seen_depth - true_depth
local_decay = -2 * h / math.log(smeared(seen_depth + h) / smeared(seen_depth - h))
ratio = gaussian(seen_depth) / smeared(seen_depth)
assert abs(local_decay / (L / (1 - ratio)) - 1) < 1e-5

# Neglected: rising edge and Gaussian blur of the response
RISE, BLUR, step = 1.0, 1.0, 0.02
y = np.arange(-2000, 6001) * step
edge = np.where(y < 0, np.exp(np.minimum(y, 0) / RISE),
                np.exp(-np.maximum(y, 0) / L)) / (RISE + L)
t = np.arange(-500, 501) * step
blur = np.exp(-t**2 / (2 * BLUR**2)) / (BLUR * math.sqrt(2 * math.pi))
full_response = np.convolve(edge, blur) * step
y_full = y[0] + t[0] + step * np.arange(full_response.size)
two_sided = moments(y_full, step, full_response)
expected = [1, L - RISE, L**2 + RISE**2 + BLUR**2, 2 * (L**3 - RISE**3)]
assert np.allclose(two_sided[:4], expected, rtol=1e-3)


# Neglected: decay length that depends on the original depth
def drift_gain(drift):
    xh, wh = hermgauss(20)
    tl, wl = laggauss(20)
    offset = math.sqrt(2) * SIGMA * xh[:, None]
    depth = MEAN + offset + (L + drift * offset) * tl
    weight = wh[:, None] * wl / math.sqrt(math.pi)
    return moments(depth, weight, 1.0) - results["Gaussian"][0]


assert np.allclose(drift_gain(0.0)[1:4], [L, L**2, 2 * L**3], rtol=1e-6)
DRIFT = 0.01
drifted = drift_gain(DRIFT)

# Neglected: detection floor and constant background
floor_depth = brentq(lambda s: smeared(s) * TO_CM3 / FLOOR - 1, peak, 150)
zc, wc = nodes(FAR_LEFT, floor_depth)
clipped = moments(zc, wc, smear(gaussian, zc, FAR_LEFT))
zb, wb = nodes(0, WINDOW, 40)
with_background = moments(np.concatenate([z, zb]), np.concatenate([w, wb]),
                          np.concatenate([g, np.full(40, BACKGROUND / TO_CM3)]))

before, after, gain = results["Gaussian"]
print(f"Mean depth of true Gaussian: {MEAN:.1f} nm")
print(f"Straggle of true Gaussian: {SIGMA:.1f} nm")
print(f"Decay length L: {L:.1f} nm")
print(f"Dose: {DOSE:.1e} cm^-2")
print(f"Mean after smearing: {after[1]:.4f} nm")
print(f"Variance before, after: {before[2]:.4f}, {after[2]:.4f} nm^2")
print(f"Standard deviation after: {math.sqrt(after[2]):.4f} nm")
print(f"m3 after smearing: {after[3]:.4f} nm^3")
print(f"Skewness after smearing: {skewness(after):.4f}")
print(f"m4 before, after: {before[4]:.1f}, {after[4]:.1f} nm^4")
print(f"Shift of m3, 300 to 400 nodes: {mesh_shift:.1e} nm^3")
for name, (b, a, d) in results.items():
    print(f"{name}: gain in mean {d[1]:.5f} nm")
    print(f"{name}: gain in variance {d[2]:.5f} nm^2")
    print(f"{name}: gain in m3 {d[3]:.4f} nm^3")
print(f"True peak concentration: {gaussian(MEAN) * TO_CM3:.3e} cm^-3")
print(f"Smeared peak concentration: {smeared(peak) * TO_CM3:.3e} cm^-3")
print(f"Smeared peak depth: {peak:.3f} nm")
print(f"Shift of peak: {peak - MEAN:.3f} nm")
print(f"Concentration level on deep flank: {LEVEL:.0e} cm^-3")
print(f"Depth at that level, true: {true_depth:.2f} nm")
print(f"Depth at that level, smeared: {seen_depth:.2f} nm")
print(f"Shift at that level: {seen_depth - true_depth:.2f} nm")
print(f"f/g at smeared depth of that level: {ratio:.4f}")
print(f"Local decay length there: {local_decay:.3f} nm")
gb, ga, _ = results["gamma"]
print(f"Gamma profile: shape {SHAPE}, scale {SCALE:.2f} nm")
print(f"Gamma profile: variance before {gb[2]:.3f} nm^2")
print(f"Gamma profile: m3 before, after {gb[3]:.2f}, {ga[3]:.2f} nm^3")
print(f"Gamma profile: skewness before, after {skewness(gb):.4f}, {skewness(ga):.4f}")
cb = results["cut Gaussian"][0]
print(f"Gaussian fraction outside solid: {100 * outside:.3f} %")
print(f"Cut Gaussian before smearing: mean {cb[1]:.4f} nm")
print(f"Cut Gaussian before smearing: variance {cb[2]:.3f} nm^2")
print(f"Cut Gaussian before smearing: m3 {cb[3]:.2f} nm^3")
print(f"Assumed rise length, blur: {RISE:.1f}, {BLUR:.1f} nm")
print(f"Two-sided response: mean {two_sided[1]:.3f} nm")
print(f"Two-sided response: variance {two_sided[2]:.3f} nm^2")
print(f"Two-sided response: m3 {two_sided[3]:.2f} nm^3")
print(f"Assumed drift of L: {DRIFT:.2f} nm per nm of depth")
print(f"Drifting L: gain in mean {drifted[1]:.3f} nm")
print(f"Drifting L: gain in variance {drifted[2]:.3f} nm^2")
print(f"Drifting L: gain in m3 {drifted[3]:.2f} nm^3")
print(f"Detection floor: {FLOOR:.0e} cm^-3, reached at {floor_depth:.2f} nm")
print(f"Tail cut at floor: mean {clipped[1]:.4f} nm")
print(f"Tail cut at floor: variance {clipped[2]:.3f} nm^2")
print(f"Tail cut at floor: m3 {clipped[3]:.2f} nm^3")
print(f"Background: {BACKGROUND:.0e} cm^-3 from 0 to {WINDOW:.0f} nm")
print(f"With background: mean {with_background[1]:.4f} nm")
print(f"With background: variance {with_background[2]:.3f} nm^2")
print(f"With background: m3 {with_background[3]:.2f} nm^3")
print("tests ok")
```

It prints:

```
Mean depth of true Gaussian: 26.0 nm
Straggle of true Gaussian: 9.0 nm
Decay length L: 3.0 nm
Dose: 1.0e+15 cm^-2
Mean after smearing: 29.0000 nm
Variance before, after: 81.0000, 90.0000 nm^2
Standard deviation after: 9.4868 nm
m3 after smearing: 54.0000 nm^3
Skewness after smearing: 0.0632
m4 before, after: 19683.0, 24786.0 nm^4
Shift of m3, 300 to 400 nodes: 5.3e-13 nm^3
Gaussian: gain in mean 3.00000 nm
Gaussian: gain in variance 9.00000 nm^2
Gaussian: gain in m3 54.0000 nm^3
cut Gaussian: gain in mean 3.00000 nm
cut Gaussian: gain in variance 9.00000 nm^2
cut Gaussian: gain in m3 54.0000 nm^3
gamma: gain in mean 3.00000 nm
gamma: gain in variance 9.00000 nm^2
gamma: gain in m3 54.0000 nm^3
True peak concentration: 4.433e+20 cm^-3
Smeared peak concentration: 4.230e+20 cm^-3
Smeared peak depth: 28.757 nm
Shift of peak: 2.757 nm
Concentration level on deep flank: 1e+18 cm^-3
Depth at that level, true: 57.42 nm
Depth at that level, smeared: 63.44 nm
Shift at that level: 6.02 nm
f/g at smeared depth of that level: 0.0774
Local decay length there: 3.252 nm
Gamma profile: shape 8, scale 3.25 nm
Gamma profile: variance before 84.500 nm^2
Gamma profile: m3 before, after 549.25, 603.25 nm^3
Gamma profile: skewness before, after 0.7071, 0.6672
Gaussian fraction outside solid: 0.193 %
Cut Gaussian before smearing: mean 26.0554 nm
Cut Gaussian before smearing: variance 79.556 nm^2
Cut Gaussian before smearing: m3 33.22 nm^3
Assumed rise length, blur: 1.0, 1.0 nm
Two-sided response: mean 2.000 nm
Two-sided response: variance 11.000 nm^2
Two-sided response: m3 52.00 nm^3
Assumed drift of L: 0.01 nm per nm of depth
Drifting L: gain in mean 3.000 nm
Drifting L: gain in variance 10.636 nm^2
Drifting L: gain in m3 68.87 nm^3
Detection floor: 1e+17 cm^-3, reached at 70.67 nm
Tail cut at floor: mean 28.9986 nm
Tail cut at floor: variance 89.942 nm^2
Tail cut at floor: m3 51.62 nm^3
Background: 1e+16 cm^-3 from 0 to 200 nm
With background: mean 29.0142 nm
With background: variance 91.656 nm^2
With background: m3 263.62 nm^3
tests ok
```
